# Curvature Damping of a Ripple on a Solid-Phase Crystallization Front: test program

```python
"""
Result under test: a crystal front with normal speed v0*(1 - G*kappa),
kappa > 0 for a convex crystal, damps a small ripple a*cos(q*x) at rate
s = v0*G*q**2.  For small slope but finite a/G the late amplitude is
4*G*I1(z)/I0(z)*exp(-s*t), with z = a/(2*G).

v0: flat-front speed (nm/s); G: curvature length (nm); q: wavenumber (1/nm);
a: initial amplitude (nm); t: time (s).  The crystal lies below the front.
Lengths are in nm and times in s, except that the driving-force estimate
takes atomic volume in m^3 and curvature in 1/m.
"""
import numpy as np
import sympy as sp
from scipy.constants import e as charge, k as boltzmann
from scipy.interpolate import CubicSpline
from scipy.special import iv


def track_markers(v0, G, wavelength, a, times, n=64):
    """Move markers along normals; return two harmonics and the mean.

    Curvature is the inverse radius of the circle through three markers.
    After each step the markers are respaced along the same curve.
    The vertical coordinate is measured from the flat front v0*t.
    """
    spacing = wavelength / n
    label = np.arange(n) * spacing
    q = 2 * np.pi / wavelength
    y = a * np.cos(q * label)
    max_step = 0.2 * spacing**2 / (v0 * G)
    now = 0.0
    result = []
    for target in times:
        count = int(np.ceil((target - now) / max_step))
        dt = (target - now) / max(count, 1)
        for _ in range(count):
            left, right = np.roll(y, 1), np.roll(y, -1)
            before = np.hypot(spacing, y - left)
            after = np.hypot(spacing, right - y)
            across = np.hypot(2 * spacing, right - left)
            cross = spacing * (right - 2 * y + left)
            kappa = -2 * cross / (before * after * across)
            travel = v0 * (1 - G * kappa) * dt
            x = label - travel * (right - left) / across
            y = y + travel * 2 * spacing / across - v0 * dt
            curve = CubicSpline(np.append(x, x[0] + wavelength),
                                np.append(y, y[0]), bc_type="periodic")
            y = curve(label)
        now = target
        result.append((2 * np.mean(y * np.cos(q * label)),
                       2 * np.mean(y * np.cos(2 * q * label)),
                       np.mean(y)))
    return np.array(result)


def evolve_height(v0, G, wavelength, a, times, relative_speed, n=65):
    """Solve the full height equation by fixed fourth-order steps.

    Spatial derivatives are spectral.  Return the complex first harmonic.
    """
    x = np.arange(n) * wavelength / n
    q = 2 * np.pi / wavelength
    wave = q * np.arange(n // 2 + 1)
    h = a * np.cos(q * x)
    max_step = 1.5 / (v0 * G * wave[-1]**2)

    def rate(height):
        spectrum = np.fft.rfft(height)
        slope = np.fft.irfft(1j * wave * spectrum, n)
        second = np.fft.irfft(-wave**2 * spectrum, n)
        factor = relative_speed(np.arctan(slope))
        return v0 * (factor * np.sqrt(1 + slope**2) - 1
                     + factor * G * second / (1 + slope**2))

    now = 0.0
    result = []
    for target in times:
        count = int(np.ceil((target - now) / max_step))
        dt = (target - now) / max(count, 1)
        for _ in range(count):
            k1 = rate(h)
            k2 = rate(h + dt * k1 / 2)
            k3 = rate(h + dt * k2 / 2)
            k4 = rate(h + dt * k3)
            h = h + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        assert np.all(np.isfinite(h))
        now = target
        result.append(2 * np.mean(h * np.exp(-1j * q * x)))
    return np.array(result)


# Symbolic check of geometry and sign on an expanding crystal cylinder.
X, T, V, L = sp.symbols("X T V L", positive=True)
R = sp.Function("R")(T)
arc = sp.sqrt(R**2 - X**2)
arc_rate = sp.diff(arc, T).subs(sp.diff(R, T), V * (1 - L / R))
slope = sp.diff(arc, X)
height_rate = (V * sp.sqrt(1 + slope**2)
               + V * L * sp.diff(arc, X, 2) / (1 + slope**2))
radius = sp.symbols("radius", positive=True)
difference = (arc_rate - height_rate).subs(R, radius)
for point in ((5, 1), (7, 3), (11, 6)):
    value = difference.subs({radius: point[0], X: point[1], V: 2, L: 0.3})
    assert abs(float(sp.N(value))) < 1e-10

# The logarithmic substitution must turn the quadratic equation into diffusion.
W = sp.Function("W")(X, T)
eta = 2 * L * sp.log(W)
residual = (sp.diff(eta, T) - V * L * sp.diff(eta, X, 2)
            - V * sp.diff(eta, X)**2 / 2)
diffusion = 2 * L / W * (sp.diff(W, T) - V * L * sp.diff(W, X, 2))
assert sp.expand(residual - diffusion) == 0

# Round, rough example values for silicon solid-phase epitaxy.
v0, G, wavelength, a = 0.1, 0.5, 40.0, 0.5
regrowth = 100.0
temperature = 823.15
q = 2 * np.pi / wavelength
s = v0 * G * q**2
z = a / (2 * G)
regrowth_time = regrowth / v0

# Small-amplitude rate from moving markers, for changed wavelength and G.
rate_rows = []
for test_wavelength, test_G in ((40.0, 0.5), (80.0, 0.5), (40.0, 1.5)):
    predicted = v0 * test_G * (2 * np.pi / test_wavelength)**2
    end = 2 / predicted
    harmonic = track_markers(v0, test_G, test_wavelength, 0.005,
                             [0, end])[:, 0]
    measured = np.log(harmonic[0] / harmonic[1]) / end
    assert abs(measured / predicted - 1) < 2e-3
    rate_rows.append((test_wavelength, test_G, measured, predicted))

# Second harmonic at the time when its share of the fundamental is greatest.
small_a = 0.05
peak_time = np.log(3) / (2 * s)
second_measured = track_markers(v0, G, wavelength, small_a,
                                [0, peak_time])[1, 1]
decay = np.exp(-s * peak_time)
second_predicted = -small_a**2 / (8 * G) * (decay**2 - decay**4)
assert abs(second_measured / second_predicted - 1) < 0.03

# Finite-amplitude example, compared with the logarithmic solution.
marker = track_markers(v0, G, wavelength, a, [0, regrowth_time, 3 / s])
x_grid = np.arange(256) * wavelength / 256
W_grid = iv(0, z) + 2 * sum(
    iv(m, z) * np.exp(-m**2 * s * regrowth_time) * np.cos(m * q * x_grid)
    for m in range(1, 15))
finite_amplitude = 2 * np.mean(2 * G * np.log(W_grid) * np.cos(q * x_grid))
linear_amplitude = a * np.exp(-s * regrowth_time)
late_prefactor = 4 * G * iv(1, z) / iv(0, z)
extra_advance = 2 * G * np.log(iv(0, z))
# One percent allows for neglected terms of relative order slope squared.
assert abs(marker[1, 0] / finite_amplitude - 1) < 0.01
assert abs(marker[2, 0] / (late_prefactor * np.exp(-3)) - 1) < 0.01
assert abs(marker[2, 2] / extra_advance - 1) < 0.02

# Small slope does not imply the initial-amplitude law when a is much above G.
large_wavelength, large_a = 400.0, 4.0
large_q = 2 * np.pi / large_wavelength
large_s = v0 * G * large_q**2
large = abs(evolve_height(v0, G, large_wavelength, large_a,
                          [0, 3 / large_s, 4 / large_s],
                          lambda angle: np.ones_like(angle)))
large_z = large_a / (2 * G)
large_prefactor = 4 * G * iv(1, large_z) / iv(0, large_z)
large_measured = large[1] * np.exp(3)
large_rate = np.log(large[1] / large[2]) * large_s
assert abs(large_measured / large_prefactor - 1) < 0.02
assert abs(large_rate / large_s - 1) < 0.02
assert large_measured < 0.5 * large_a

# Orientation model: speed falls from (001) to zero at (111).
tilt = np.radians(25)
cusp = 1 / np.sqrt(2)


def orientation_speed(angle):
    return np.cos(angle) - cusp * np.abs(np.sin(angle))


tilt_speed = orientation_speed(tilt)
drift_ratio = (np.sin(tilt) + cusp * np.cos(tilt)) / tilt_speed
drift_time = 100.0
tilted = evolve_height(v0, G, wavelength, a,
                       [0, drift_time, regrowth_time],
                       lambda angle: orientation_speed(tilt + angle)
                       / tilt_speed)
drift_measured = -np.angle(tilted[1]) / (q * drift_time * v0)
assert abs(drift_measured / drift_ratio - 1) < 0.01
assert abs(abs(tilted[2]) / linear_amplitude - 1) < 0.02

# Exact (001): test flattening by the cusp alone with an upwind calculation.
n_cells = 800
cell = wavelength / n_cells
profile = a * np.cos(q * np.arange(n_cells) * cell)
advance_step = 0.5 * cell / cusp
flat_advance = wavelength / (2 * cusp)
n_steps = round(flat_advance / advance_step)
for step in range(n_steps):
    drop = np.maximum(0, np.maximum(profile - np.roll(profile, 1),
                                    profile - np.roll(profile, -1)))
    profile = profile - cusp * advance_step * drop / cell
    if step + 1 == n_steps // 2:
        half_range = np.ptp(profile)
assert abs(half_range / a - 1) < 0.02
assert np.ptp(profile) < 0.02 * a

# Driving-force estimate: forward-minus-backward rate with curvature energy.
lattice = 0.543
atomic_volume = (lattice * 1e-9)**3 / 8
interface_energy, driving_eV = 0.4, 0.1
thermal = boltzmann * temperature
driving = driving_eV * charge


def kinetic_speed(curvature):
    net = driving - interface_energy * atomic_volume * curvature
    return -np.expm1(-net / thermal)


G_linear = interface_energy * atomic_volume / driving * 1e9
G_kinetic = (interface_energy * atomic_volume / thermal
             / np.expm1(driving / thermal) * 1e9)
delta = 1e5
G_difference = -(kinetic_speed(delta) - kinetic_speed(-delta)) \
    / (2 * delta * kinetic_speed(0)) * 1e9
assert abs(G_difference / G_kinetic - 1) < 1e-5

activation_eV = 2.7
warm_factor = np.exp(activation_eV * charge / boltzmann
                     * (1 / temperature - 1 / (temperature + 10)))
plane = lattice / 4

print("EXAMPLE INPUTS (round, rough)")
print(f"temperature = {temperature:.2f} K")
print(f"flat-front speed v0 = {v0:.3f} nm/s")
print(f"curvature length G = {G:.3f} nm")
print(f"ripple wavelength = {wavelength:.1f} nm")
print(f"initial amplitude a = {a:.3f} nm")
print(f"regrowth distance = {regrowth:.1f} nm")
print("MAIN RESULTS")
print(f"wavenumber q = {q:.5f} 1/nm")
print(f"maximum initial slope a*q = {a*q:.4f}")
print(f"amplitude ratio a/G = {a/G:.3f}")
print(f"decay rate s = {s:.4e} 1/s")
print(f"decay time 1/s = {1/s:.1f} s = {1/s/60:.2f} min")
print(f"decay distance 1/(G*q^2) = {v0/s:.2f} nm")
print(f"regrowth time = {regrowth_time:.1f} s")
print(f"linear final amplitude = {linear_amplitude:.4f} nm")
print(f"finite-amplitude isotropic formula = {finite_amplitude:.4f} nm")
print(f"moving-marker final amplitude = {marker[1, 0]:.4f} nm")
print(f"late prefactor = {late_prefactor:.4f} nm")
print(f"extra mean advance, formula = {extra_advance:.4f} nm")
print(f"extra mean advance, markers = {marker[2, 2]:.4f} nm")
print("SMALL-AMPLITUDE RATE TESTS (amplitude 0.005 nm)")
for row in rate_rows:
    print(f"wavelength {row[0]:.0f} nm, G {row[1]:.1f} nm: "
          f"markers {row[2]:.5e}, formula {row[3]:.5e} 1/s")
print(f"second harmonic for a={small_a:.2f} nm: markers "
      f"{second_measured:.4e}, formula {second_predicted:.4e} nm")
print("SMALL SLOPE BUT LARGE a/G")
print(f"wavelength = {large_wavelength:.0f} nm, a = {large_a:.1f} nm")
print(f"slope = {large_a*large_q:.4f}, a/G = {large_a/G:.1f}")
print(f"late prefactor: height equation {large_measured:.4f}, "
      f"formula {large_prefactor:.4f} nm")
print(f"late rate: height equation {large_rate:.4e}, "
      f"formula {large_s:.4e} 1/s")
print("NEGLECTED EFFECTS")
print(f"mean tilt from (001) = {np.degrees(tilt):.1f} degrees")
print(f"largest ripple angle = {np.degrees(np.arctan(a*q)):.2f} degrees")
print(f"model speed at tilt / speed at (001) = {tilt_speed:.4f}")
print(f"sideways drift/v0: simulation {drift_measured:.4f}, "
      f"formula {drift_ratio:.4f}")
print(f"tilted-front final amplitude = {abs(tilted[2]):.4f} nm")
print(f"exact (001), cusp-only flattening advance = {flat_advance:.2f} nm")
print(f"numerical range left at that advance = {np.ptp(profile):.2e} nm")
print(f"(001) atomic-plane spacing = {plane:.4f} nm")
print(f"advance until linear amplitude is one plane = "
      f"{v0/s*np.log(a/plane):.1f} nm")
print(f"activation energy used = {activation_eV:.2f} eV")
print(f"speed factor for +10 K = {warm_factor:.3f}")
print(f"interface energy used = {interface_energy:.2f} J/m^2")
print(f"driving energy used = {driving_eV:.2f} eV/atom")
print(f"G estimate, speed linear in driving energy = {G_linear:.3f} nm")
print(f"G estimate, finite driving energy = {G_kinetic:.3f} nm")
print(f"decay rate with finite-driving G = {v0*G_kinetic*q**2:.3e} 1/s")
print("finished without a failed check")
```

Printed output:

```
EXAMPLE INPUTS (round, rough)
temperature = 823.15 K
flat-front speed v0 = 0.100 nm/s
curvature length G = 0.500 nm
ripple wavelength = 40.0 nm
initial amplitude a = 0.500 nm
regrowth distance = 100.0 nm
MAIN RESULTS
wavenumber q = 0.15708 1/nm
maximum initial slope a*q = 0.0785
amplitude ratio a/G = 1.000
decay rate s = 1.2337e-03 1/s
decay time 1/s = 810.6 s = 13.51 min
decay distance 1/(G*q^2) = 81.06 nm
regrowth time = 1000.0 s
linear final amplitude = 0.1456 nm
finite-amplitude isotropic formula = 0.1419 nm
moving-marker final amplitude = 0.1420 nm
late prefactor = 0.4850 nm
extra mean advance, formula = 0.0615 nm
extra mean advance, markers = 0.0613 nm
SMALL-AMPLITUDE RATE TESTS (amplitude 0.005 nm)
wavelength 40 nm, G 0.5 nm: markers 1.23390e-03, formula 1.23370e-03 1/s
wavelength 80 nm, G 0.5 nm: markers 3.08475e-04, formula 3.08425e-04 1/s
wavelength 40 nm, G 1.5 nm: markers 3.70169e-03, formula 3.70110e-03 1/s
second harmonic for a=0.05 nm: markers -1.3902e-04, formula -1.3889e-04 nm
SMALL SLOPE BUT LARGE a/G
wavelength = 400 nm, a = 4.0 nm
slope = 0.0628, a/G = 8.0
late prefactor: height equation 1.7304, formula 1.7270 nm
late rate: height equation 1.2357e-05, formula 1.2337e-05 1/s
NEGLECTED EFFECTS
mean tilt from (001) = 25.0 degrees
largest ripple angle = 4.49 degrees
model speed at tilt / speed at (001) = 0.6075
sideways drift/v0: simulation 1.7507, formula 1.7507
tilted-front final amplitude = 0.1459 nm
exact (001), cusp-only flattening advance = 28.28 nm
numerical range left at that advance = 1.54e-03 nm
(001) atomic-plane spacing = 0.1358 nm
advance until linear amplitude is one plane = 105.7 nm
activation energy used = 2.70 eV
speed factor for +10 K = 1.579
interface energy used = 0.40 J/m^2
driving energy used = 0.10 eV/atom
G estimate, speed linear in driving energy = 0.500 nm
G estimate, finite driving energy = 0.228 nm
decay rate with finite-driving G = 5.615e-04 1/s
finished without a failed check
```
